# Surface Displacement Above a Buried Edge Dislocation in an Isotropic Half-Space

## What the result decides

A calculation that includes the surface relief of a buried misfit dislocation needs a lateral mesh, a domain width and a height tolerance before it starts. For a dislocation whose edge component lies in the plane of the film, two lengths set the scales of all three: the depth $h$ and the Burgers component $b_x$. In an isotropic half-space the upward displacement of the surface is

$$\zeta(x)=\frac{b_x}{\pi}\,\frac{h^2}{x^2+h^2}. \tag{1}$$

The extremum is $b_x/\pi$ and the full width at half height is $2h$. No elastic constant enters. A vertical Burgers component gives a different profile, treated below, and must be known before (1) is used.

## Model and sign convention

The solid fills $z>0$, with $z$ pointing into it. Its surface $z=0$ is flat and free of traction. The material is homogeneous, isotropic and linearly elastic. The dislocation line runs along $y$ through $(x,z)=(0,h)$, and nothing varies along $y$, so the deformation is plane strain. The displacement vanishes far away, and $\zeta(x)=-u_z(x,0)$.

To define the dislocation, cut the solid along $x=0$ from the surface to the core, and impose

$$u_x(0^+,z)-u_x(0^-,z)=b_x,\qquad 0<z<h, \tag{2}$$

with $u_z$ and the tractions continuous. For $b_x>0$ the cut has been opened and filled: an extra half-plane lies between the core and the surface. For $b_x<0$ a half-plane is missing there.

A screw component produces only $u_y$, which decouples from $u_x$ and $u_z$ in this isotropic problem. It leaves the height unchanged.

## The stress below a line force

The displacement at one surface point can be found without solving the dislocation problem, provided the stress due to a force at that point is known. Let a downward force $P$ per unit length act on the surface. Measure $X$ and $z$ from the load, with $r^2=X^2+z^2$, $X=r\sin\theta$, $z=r\cos\theta$. Try a purely radial stress,

$$\sigma_{rr}=-\frac{N\cos\theta}{r\,s(\theta)},\qquad \sigma_{\theta\theta}=\sigma_{r\theta}=0, \tag{3}$$

where $s(\theta)=\varepsilon_{rr}/\sigma_{rr}$ is the plane-strain compliance in the radial direction. It is constant in an isotropic solid; the general form serves later for a crystal.

Three conditions must hold.

*Equilibrium.* The radial equation reduces to $\partial_r\sigma_{rr}+\sigma_{rr}/r=0$, which any stress proportional to $1/r$ satisfies. The angular equation has no non-zero term.

*Compatibility.* In polar coordinates,

$$\frac{1}{r^2}\partial_\theta^2\varepsilon_{rr}-\frac1r\partial_r\varepsilon_{rr}+\frac1{r^2}\partial_r\!\left(r^2\partial_r\varepsilon_{\theta\theta}\right)-\frac1{r^2}\partial_r\partial_\theta(r\gamma_{r\theta})=0.$$

Every strain is a function of $\theta$ divided by $r$. Hence $r^2\partial_r\varepsilon_{\theta\theta}$ and $r\gamma_{r\theta}$ do not depend on $r$, and the last two terms vanish. With $\varepsilon_{rr}=f(\theta)/r$, the rest gives $f''+f=0$. The choice $f=-N\cos\theta$ satisfies this and has the left-right symmetry of the load.

*Boundary and force.* At $\theta=\pm\pi/2$ the surface traction consists of $\sigma_{\theta\theta}$ and $\sigma_{r\theta}$, both zero. The vertical forces on a half-disc around the load balance if

$$P+\int_{-\pi/2}^{\pi/2}\sigma_{rr}\cos\theta\,r\,d\theta=0
\quad\Rightarrow\quad N\int_{-\pi/2}^{\pi/2}\frac{\cos^2\theta}{s(\theta)}\,d\theta=P. \tag{4}$$

For constant $s$ the integral is $\pi/(2s)$, so $N/s=2P/\pi$. Projecting $\sigma_{rr}$ on the Cartesian axes gives

$$\sigma_{xx}=\sigma_{rr}\sin^2\theta=-\frac{2P}{\pi}\frac{X^2z}{r^4},\qquad
\sigma_{xz}=\sigma_{rr}\sin\theta\cos\theta=-\frac{2P}{\pi}\frac{Xz^2}{r^4}. \tag{5}$$

The compliance has cancelled, because the angular form is fixed and the force balance sets the amplitude. This is why (1) contains no elastic constant.

## Reciprocity on the cut solid

Let superscript $L$ denote the line-force field, with its load at $x$, and $d$ the dislocation field. Away from the cut both stresses are divergence-free, so

$$\partial_j\!\left(\sigma^L_{ij}u^d_i-\sigma^d_{ij}u^L_i\right)=\sigma^L_{ij}\varepsilon^d_{ij}-\sigma^d_{ij}\varepsilon^L_{ij}=0.$$

The last step uses the symmetry of the elastic constants. The integral of $t^L\!\cdot u^d-t^d\!\cdot u^L$ over the whole boundary of the cut solid is therefore zero, where $t$ is the traction for the outward normal. The boundary has four parts.

1. **Surface.** The load contributes $P\,u_z^d(x,0)$. The dislocation exerts no traction there.
2. **Cut faces.** The dislocation tractions on the two faces are opposite and $u^L$ is continuous, so their work cancels. At $x=0^+$ the outward normal is $-\hat x$, and at $x=0^-$ it is $+\hat x$. The other term is
$$\int_0^h\left[-\sigma_{xx}^Lu_x^d(0^+)+\sigma_{xx}^Lu_x^d(0^-)\right]dz=-b_x\int_0^h\sigma^L_{xx}\,dz.$$
3. **A small circle around the core.** The dislocation has no net force, so its $1/r$ traction does no work on the constant part of $u^L$. The remaining terms vanish with the radius.
4. **A distant arc of radius $R$.** The dislocation is equivalent to force dipoles on a cut of finite length, so $u^d\sim1/R$ and $\sigma^d\sim1/R^2$. The line force has $\sigma^L\sim1/R$ and $u^L\sim\ln R$. With arc length proportional to $R$, the contributions fall as $1/R$ and $(\ln R)/R$.

Thus

$$P\,u_z(x,0)=b_x\int_0^h\sigma^L_{xx}\,dz. \tag{6}$$

The cut is at $X=-x$ relative to the load, and (5) contains $X^2$. With $q=x^2+z^2$ and $dq=2z\,dz$,

$$\int_0^h\frac{x^2z\,dz}{(x^2+z^2)^2}=\frac{x^2}{2}\int_{x^2}^{x^2+h^2}\frac{dq}{q^2}
=\frac12\left(1-\frac{x^2}{x^2+h^2}\right)=\frac12\frac{h^2}{x^2+h^2}.$$

Therefore $u_z(x,0)=-(b_x/\pi)\,h^2/(x^2+h^2)$, and reversing the sign for upward height gives (1).

The sign has a mechanical meaning. A downward load compresses the plane of the cut. Opening the cut works against this compression, so the surface must rise against the load for the reciprocal work to balance. Extra material above the core makes a ridge; missing material makes a trough.

The point $x=0$ is a limit. As $x\to0$ the integrand concentrates at depths of order $|x|$, while its integral tends to $1/2$. Setting $x=0$ before integrating would wrongly give zero. Code that evaluates (6) numerically should use the limit there.

## Reading the profile

Half height requires $x^2+h^2=2h^2$, or $x=\pm h$, so the full width is $2h$. The area is $(b_x/\pi)(\pi h)=b_xh$. The slope is

$$\zeta'=-\frac{2b_xh^2}{\pi}\frac{x}{(x^2+h^2)^2}.$$

Its magnitude is largest where $(x^2+h^2)-4x^2=0$, at $|x|=h/\sqrt3$. There $x^2+h^2=4h^2/3$, and

$$|\zeta'|_{\max}=\frac{2|b_x|h^2}{\pi}\,\frac{h}{\sqrt3}\,\frac{9}{16h^4}=\frac{3\sqrt3}{8\pi}\frac{|b_x|}{h}. \tag{7}$$

For mesh design, the largest curvature is $2|b_x|/(\pi h^2)$, at the centre. Linear interpolation with spacing $\Delta$ then has an error of at most $\Delta^2/(4h^2)$ of the peak; $\Delta=h/5$ keeps it within 1%. The tail falls as $h^2/x^2$ and reaches about 1% of the peak at $|x|=10h$.

As the dislocation approaches the surface the model narrows the profile without lowering it. The slope then grows as $1/h$, and linear elasticity fails once $h$ is no longer large compared with $|b_x|$.

## A horizontal cut and layered films

The same dislocation can be described by slip on the plane $z=h$. Start from the vertical-cut solution and shift the strip $0<z<h$ rigidly by $-b_x/2$ for $x>0$ and by $+b_x/2$ for $x<0$. The jump on the vertical cut closes, and one appears below:

$$u_x^{\rm substrate}-u_x^{\rm film}=\frac{b_x}{2}\,{\rm sgn}\,x=\frac{b_x}{\pi}\int_0^\infty\frac{\sin kx}{k}\,dk. \tag{8}$$

The shifts are horizontal and rigid, so stress and height are unchanged. Since $\int_0^\infty e^{-kh}\cos kx\,dk=h/(x^2+h^2)$, the height amplitude at wavenumber $k$ is $(b_xh/\pi)e^{-kh}$.

This form extends to a film and substrate with different moduli. Write $u_x=U(z)\sin kx$ and $u_z=W(z)\cos kx$. For each $s=\pm1$ there are two solutions $(U,W)$:

$$(-s,\,1)\,e^{skz},\qquad (kz,\;3-4\nu-skz)\,e^{skz}. \tag{9}$$

The first is proportional to the gradient of the harmonic function $\psi=e^{skz}\cos kx$, so its divergence and Laplacian vanish. The second is $\mathbf u=(3-4\nu)\psi\hat z-z\nabla\psi$. It has $\nabla\!\cdot\mathbf u=(2-4\nu)\partial_z\psi$ and $\nabla^2\mathbf u=-2\nabla\partial_z\psi$, and so satisfies $(1-2\nu)\nabla^2\mathbf u+\nabla(\nabla\!\cdot\mathbf u)=0$.

The film needs four coefficients and the substrate two, those with $s=-1$. Six conditions fix them: two vanishing tractions at $z=0$, two continuous tractions at $z=h$, continuous $W$, and a jump $b_x/(\pi k)$ in $U$. The traction amplitudes are

$$\sigma_{xz}:\ \mu(U'-kW),\qquad \sigma_{zz}:\ \lambda(kU+W')+2\mu W',\qquad \lambda=\frac{2\mu\nu}{1-2\nu}.$$

Growing film solutions should be scaled by $e^{-kh}$ to avoid overflow.

## A vertical Burgers component

Let $b_z=u_z(0^+,z)-u_z(0^-,z)$ on the vertical cut. In the reciprocity argument $\sigma_{xz}$ replaces $\sigma_{xx}$, and $X=-x$ now matters because the stress is odd in $X$:

$$u_z(x,0)=\frac{2b_z}{\pi}\,x\int_0^h\frac{z^2\,dz}{(x^2+z^2)^2}.$$

Integrating by parts, with $z/(x^2+z^2)^2$ as the derivative of $-1/[2(x^2+z^2)]$,

$$\int_0^h\frac{z^2dz}{(x^2+z^2)^2}=-\frac{h}{2(x^2+h^2)}+\frac1{2x}\arctan\frac hx,$$

$$u_z(x,0)=\frac{b_z}{\pi}\left[\arctan\frac hx-\frac{xh}{x^2+h^2}\right]. \tag{10}$$

This tends to $\pm b_z/2$ as $x\to0^\pm$, a step of height $|b_z|$. If the dislocation arrived by glide on an inclined plane, the step lies where that plane meets the surface, because the material between the two possible cuts has moved rigidly by the Burgers vector. Formula (1) alone cannot describe such a dislocation.

## Periodic arrays and periodic boxes

Dislocations of spacing $p$, or one dislocation in a periodic box of width $p$, superpose their profiles if the solid is deep enough. The longest wave decays over a depth $p/2\pi$, so the bottom of the box should lie at least five such lengths below the dislocation. For $p=10h$ this keeps the error of the longest wave below 0.5%; at three lengths the error is about 10% for a free bottom and, for a clamped one, 5% at $\nu=0.25$ (4% to 7% for $\nu$ from 0.1 to 0.4). The errors grow with $p/h$: for $p=30h$ a free bottom at five lengths gives 0.7%. The sum has period $p$, so its complex Fourier coefficients are $1/p$ times the integral of one profile against $\cos(2\pi mx/p)$. By the transform found above, that integral is $\pi h\,e^{-2\pi |m|h/p}$ for the factor $h^2/(x^2+h^2)$. Hence

$$\sum_n\frac{h^2}{(x-np)^2+h^2}=\frac{\pi h}{p}\left[1+2\sum_{m=1}^\infty e^{-2\pi mh/p}\cos\frac{2\pi mx}{p}\right].$$

Between $x=0$ and $x=p/2$ the even terms cancel and the odd terms double. With $g=e^{-2\pi h/p}$, the odd powers sum to $g/(1-g^2)=1/[2\sinh(2\pi h/p)]$. The height difference is therefore

$$\Delta\zeta=\frac{|b_x|}{\pi}\,\frac{4\pi h}{p}\,\frac{1}{2\sinh(2\pi h/p)}=\frac{2|b_x|h/p}{\sinh(2\pi h/p)}. \tag{11}$$

For $p\gg h$ it returns to $|b_x|/\pi$; for $p\ll h$ it approaches $(4|b_x|h/p)\,e^{-2\pi h/p}$. The uniform level depends on how the distant boundaries are held, so only the difference is used here.

## A SiGe film on silicon

Take rough values for a silicon-rich SiGe film on Si(001): $|b_x|=0.38$ nm, $h=100$ nm, $\nu=0.25$ and misfit 0.8%. The film's natural lattice is larger than the substrate's, so the coherent film is compressed. A relaxing dislocation removes a half-plane from the film, and $b_x=-0.38$ nm. The example assumes that its formation has left no steps on the surface. Heights are measured from the coherent, flat film.

The centre is at $-0.38/\pi=-0.121$ nm. At 50 nm the Lorentzian factor is $1/(1+0.25)=0.8$, and the height is $-0.097$ nm. At 100 nm it is $-0.060$ nm; at 400 nm, $-0.007$ nm. The width is 200 nm and the largest slope $7.9\times10^{-4}$, at 58 nm from the centre. The small slope supports the linear treatment of the surface.

**Anisotropy.** With the line along $[110]$, the planes $x=0$ and $y=0$ are both mirror planes. The second keeps $u_y$ separate from the in-plane displacements, the first makes $s(\theta)$ even, and (3) still applies. Let

$$s(\theta)=s_{11}\sin^4\theta+B\sin^2\theta\cos^2\theta+s_{33}\cos^4\theta,\qquad B=2s_{13}+s_{55}.$$

Here $s_{11},s_{13},s_{33}$ come from inverting the in-plane stiffness matrix with diagonal entries $(C_{11}+C_{12})/2+C_{44}$ and $C_{11}$ and off-diagonal entry $C_{12}$, while $s_{55}=1/C_{44}$. Equation (6), with $z=|x|t$, becomes

$$\zeta=b_x\frac NP\int_0^{h/|x|}\frac{t\,dt}{s_{11}+Bt^2+s_{33}t^4}.$$

Numerical quadrature with rough silicon constants $C_{11},C_{12},C_{44}=166,64,80$ GPa gives a depth of 0.130 nm, 8% more than (1), and a width of 208 nm. The absence of elastic constants is thus a property of the isotropic model.

**A softer film.** Let the film modulus be 0.95 of the substrate's, with $\nu$ unchanged. Solving the six conditions at 160 Gauss–Legendre points over $0<kh<40$ gives a trough 0.9% shallower and a width of 197 nm.

**Surface stress and prestress.** For a pressure $p_0\cos kx$ on a half-space, combine the decaying solutions (9) with coefficients $a$ and $c$. Zero shear requires $a=-(1-2\nu)c$; then $\sigma_{zz}=-2\mu kc$ and $W=2(1-\nu)c$ at the surface, so $W=(1-\nu)p_0/(\mu k)$. A surface tension $T$ supplies $p_0=-Tk^2W$ and divides each height amplitude by $1+(1-\nu)Tk/\mu$. To first order the peak changes by the fraction

$$-(1-\nu)h\int_0^\infty\frac{Tk}{\mu}e^{-kh}\,dk=-(1-\nu)\frac{T}{\mu h}.$$

For $T=1$ N/m and $\mu=60$ GPa this is about $-0.01\%$, which is negligible. The compressed film carries a much larger force, $T/(\mu h)=-2(1+\nu)(0.008)/(1-\nu)=-0.0267$. Lumping it at the surface deepens the trough by about 2%. Spreading the same force evenly through the film reduces the change to between 1.3% (moduli defined by the Green strain) and 1.8% (Almansi strain), with the logarithmic strain between them. The range arises because the moduli of a stressed film depend on the strain measure used to define them, and the estimate holds them fixed for one measure or another.

**Neighbours.** For $p=1000$ nm, (11) gives $0.076/\sinh(0.628)=0.113$ nm, or 94% of the isolated depth.

**The real case.** The misfit and spacing suit a weakly relaxed, low-germanium film: $0.38/1000$ is a relieved strain of 0.04%, a small part of the misfit. The pure edge character is the less common case: at such a low misfit most misfit dislocations are of the 60° type, so the character must be established before (1) is used alone. For the same $|b|=0.38$ nm, a 60° line has an in-plane edge part $|b|/2=0.190$ nm and a vertical part $|b|/\sqrt2=0.269$ nm. Its Lorentzian part is only 0.060 nm deep, while its surface step is 0.269 nm high. A monatomic step on Si(001) is half that height, comparable with the pure-edge trough, so surface steps must be identified before a fit. For a 60° line it is not enough to subtract the step: the smooth part of (10) changes by the same 0.269 nm in the opposite sense and must be included in the fit.

A pure edge line can also carry steps. It can form when two 60° lines gliding on opposite {111} planes meet. Their vertical Burgers components cancel at the core, but the wedge between the two planes has moved up by 0.269 nm, which leaves steps at $x=\pm h/\sqrt2=\pm71$ nm. The raised strip has an area of $141\times0.269=38$ nm², equal to that of the isotropic trough. This equality is not general. In a uniform half-space the trough area equals $|b_x|h$ when $s_{11}=s_{33}$, as in the isotropic case, but not for a $[110]$ line in silicon: with the silicon constants above, the trough has an area of 41 nm², while the strip is unchanged. This strip must be added to (1) unless later growth or diffusion has removed it. Diffusion or growth after the dislocation forms can also reshape the surface; that change is not included here. For an isolated pure edge line without surface steps, half of the full width estimates the depth; silicon's anisotropy makes this estimate about 4% too large. Neighbours act the other way. In the isotropic array, summing the series above puts the level midway between peak and valley at $\cos(2\pi x/p)=1/\cosh(2\pi h/p)$. For $p=1000$ nm the width is then 188 nm instead of 200 nm. With the silicon constants it is 197 nm instead of 208 nm, so the two shifts largely cancel in this example. In general both the spacing and the anisotropy must enter the depth estimate.
